# Best Thickness of a Transparent Conducting Film: A Tutorial Sheet: verification in Python

```python
# Result under test: for a film with transmission T = exp(-alpha t) and sheet
# resistance R_s = 1/(sigma t), the figure of merit T**q / R_s is largest at
# t = 1/(q alpha); the standard choice q = 10 gives t = 1/(10 alpha).
# t: thickness (m), alpha: intensity absorption coefficient (1/m),
# sigma: conductivity (S/m), q: exponent, C: constant interface factor in T.
import numpy as np
from scipy.optimize import minimize_scalar

SLICES = 10000


def sliced_transmission(t, alpha):
    """Each thin slice removes the fraction alpha*dz of the light."""
    return (1.0 - alpha * t / SLICES) ** SLICES


def merit(t, alpha, sigma, q=10, C=1.0):
    return (C * sliced_transmission(t, alpha)) ** q * sigma * t


def numerical_optimum(alpha, sigma, q=10, C=1.0):
    """Maximize log(merit) over log(thickness), from 1 nm to 20 micrometres."""
    def cost(log_t):
        t = np.exp(log_t)
        return -(q * np.log(C * sliced_transmission(t, alpha))
                 + np.log(sigma * t))
    res = minimize_scalar(cost, bounds=(np.log(1e-9), np.log(2e-5)),
                          method="bounded", options={"xatol": 1e-9})
    return np.exp(res.x)


def network_resistance(side, layers, cell, sigma):
    """Resistance of a square film from Kirchhoff's equations on cubic cells."""
    index = np.arange(side * side * layers).reshape(side, side, layers)
    G = np.zeros((index.size, index.size))
    g = sigma * cell
    for axis in range(3):
        n = index.shape[axis]
        a = np.take(index, range(n - 1), axis=axis).ravel()
        b = np.take(index, range(1, n), axis=axis).ravel()
        np.add.at(G, (a, a), g)
        np.add.at(G, (b, b), g)
        np.add.at(G, (a, b), -g)
        np.add.at(G, (b, a), -g)
    first, last = index[0].ravel(), index[-1].ravel()
    G[first, first] += 2 * g      # half a cell to the contact at 1 V
    G[last, last] += 2 * g        # half a cell to the contact at 0 V
    source = np.zeros(index.size)
    source[first] = 2 * g
    V = np.linalg.solve(G, source)
    return 1.0 / np.sum(2 * g * (1.0 - V[first]))


def wave_transmission(t, wavelength, n_film, alpha, n_in, n_out):
    """Coherent normal-incidence transmission into the exit medium."""
    N = n_film + 1j * alpha * wavelength / (4 * np.pi)
    phase = np.exp(2j * np.pi * N * t / wavelength)
    r1, r2 = (n_in - N) / (n_in + N), (N - n_out) / (N + n_out)
    t1, t2 = 2 * n_in / (n_in + N), 2 * N / (N + n_out)
    amplitude = t1 * t2 * phase / (1 + r1 * r2 * phase**2)
    return n_out / n_in * np.abs(amplitude) ** 2


# Optimum position, transmission and height for several films and exponents.
# Tolerances cover the finite slice thickness (relative error about 1e-4).
for a in (2e5, 1e6, 5e6):
    for s in (1e5, 5e5):
        for power in (1, 10, 20):
            t_num = numerical_optimum(a, s, power)
            assert abs(t_num * power * a - 1) < 5e-4
            assert abs(sliced_transmission(t_num, a)
                       / np.exp(-1 / power) - 1) < 5e-4
            assert abs(merit(t_num, a, s, power)
                       / (s / (power * a * np.e)) - 1) < 5e-4

# Worked example: round model parameters.
alpha, sigma, wavelength = 1.0e6, 5.0e5, 550e-9
n_film, n_glass, C = 2.0, 1.5, 0.9
t_opt = 1 / (10 * alpha)
T_opt = np.exp(-alpha * t_opt)
R_opt = 1 / (sigma * t_opt)
phi_opt = sigma / (10 * np.e * alpha)
t_search = numerical_optimum(alpha, sigma)

# Sheet resistance does not depend on the side of the square.
R_small = network_resistance(4, 4, t_opt / 4, sigma)
R_large = network_resistance(8, 4, t_opt / 4, sigma)
R_thick = network_resistance(5, 8, t_opt / 4, sigma)
assert abs(R_small / R_opt - 1) < 1e-9
assert abs(R_large / R_opt - 1) < 1e-9
assert abs(R_thick / (1 / (sigma * 2 * t_opt)) - 1) < 1e-9

# Global maximum, curvature and shape of the curve.
grid = np.linspace(1e-9, 5e-6, 20001)
assert np.all(merit(grid, alpha, sigma) <= phi_opt * (1 + 1e-9))
h = 0.01 * t_opt
curvature = (merit(t_opt + h, alpha, sigma) - 2 * merit(t_opt, alpha, sigma)
             + merit(t_opt - h, alpha, sigma)) / h**2
assert abs(curvature / (-10 * alpha * sigma / np.e) - 1) < 1e-3
ratios = {}
for x in (0.5, 2.0):
    ratios[x] = merit(x * t_opt, alpha, sigma) / merit(t_opt, alpha, sigma)
    assert abs(ratios[x] / (x * np.exp(1 - x)) - 1) < 1e-3

# A constant interface factor lowers the merit but not the best thickness.
t_C = numerical_optimum(alpha, sigma, C=C)
drop_C = merit(t_C, alpha, sigma, C=C) / merit(t_search, alpha, sigma)
assert abs(t_C / t_opt - 1) < 5e-4
assert abs(drop_C / C**10 - 1) < 1e-6

# Wave optics: matched surroundings, then air and glass with interference.
fine = np.arange(1e-9, 1e-6, 1e-10)
T_matched = wave_transmission(fine, wavelength, n_film, alpha, n_film, n_film)
T_glass = wave_transmission(fine, wavelength, n_film, alpha, 1.0, n_glass)
i_m = np.argmax(sigma * fine * T_matched**10)
i_g = np.argmax(sigma * fine * T_glass**10)
half_wave = wavelength / (2 * n_film)
# The remaining index step k causes a weak ripple, hence two per cent.
assert abs(fine[i_m] / t_opt - 1) < 0.02
assert fine[i_g] > 1.1 * t_opt
assert abs(fine[i_g] - half_wave) < abs(t_opt - half_wave)

t_one = 1 / alpha
print(f"absorption coefficient alpha      = {alpha:.2e} 1/m")
print(f"conductivity sigma                = {sigma:.2e} S/m")
print(f"optimum thickness, formula        = {t_opt*1e9:.2f} nm")
print(f"optimum thickness, search         = {t_search*1e9:.2f} nm")
print(f"transmission at optimum           = {T_opt:.4f} (no unit)")
print(f"tenth power of that transmission  = {T_opt**10:.4f} (no unit)")
print(f"sheet resistance, formula         = {R_opt:.3f} ohm")
print(f"sheet resistance, small network   = {R_small:.3f} ohm")
print(f"sheet resistance, large network   = {R_large:.3f} ohm")
print(f"figure of merit at optimum        = {phi_opt:.5f} S")
for x in (0.5, 2.0):
    print(f"thickness {x:.1f} t*: merit/maximum    = {ratios[x]:.4f} (no unit)")
    print(f"thickness {x:.1f} t*: transmission     = "
          f"{np.exp(-alpha*x*t_opt):.4f} (no unit)")
    print(f"thickness {x:.1f} t*: sheet resistance = "
          f"{1/(sigma*x*t_opt):.2f} ohm")
print(f"exponent 1: optimum thickness     = {t_one*1e9:.1f} nm")
print(f"exponent 1: transmission          = {np.exp(-alpha*t_one):.4f} (no unit)")
print(f"exponent 1: sheet resistance      = {1/(sigma*t_one):.3f} ohm")
print(f"constant interface factor C       = {C:.2f} (no unit)")
print(f"with C: optimum thickness, search = {t_C*1e9:.2f} nm")
print(f"with C: merit / merit without C   = {drop_C:.4f} (no unit)")
print(f"wavelength                        = {wavelength*1e9:.0f} nm")
print(f"film index n                      = {n_film:.2f} (no unit)")
print(f"glass index                       = {n_glass:.2f} (no unit)")
print(f"film extinction index k           = "
      f"{alpha*wavelength/(4*np.pi):.5f} (no unit)")
print(f"half-wave thickness               = {half_wave*1e9:.1f} nm")
print(f"wave optics, matched: optimum     = {fine[i_m]*1e9:.1f} nm")
print(f"wave optics, air/glass: optimum   = {fine[i_g]*1e9:.1f} nm")
print(f"air/glass: transmission there     = {T_glass[i_g]:.4f} (no unit)")
print("tests ok")
```

Printed output:

```
absorption coefficient alpha      = 1.00e+06 1/m
conductivity sigma                = 5.00e+05 S/m
optimum thickness, formula        = 100.00 nm
optimum thickness, search         = 100.00 nm
transmission at optimum           = 0.9048 (no unit)
tenth power of that transmission  = 0.3679 (no unit)
sheet resistance, formula         = 20.000 ohm
sheet resistance, small network   = 20.000 ohm
sheet resistance, large network   = 20.000 ohm
figure of merit at optimum        = 0.01839 S
thickness 0.5 t*: merit/maximum    = 0.8244 (no unit)
thickness 0.5 t*: transmission     = 0.9512 (no unit)
thickness 0.5 t*: sheet resistance = 40.00 ohm
thickness 2.0 t*: merit/maximum    = 0.7357 (no unit)
thickness 2.0 t*: transmission     = 0.8187 (no unit)
thickness 2.0 t*: sheet resistance = 10.00 ohm
exponent 1: optimum thickness     = 1000.0 nm
exponent 1: transmission          = 0.3679 (no unit)
exponent 1: sheet resistance      = 2.000 ohm
constant interface factor C       = 0.90 (no unit)
with C: optimum thickness, search = 100.00 nm
with C: merit / merit without C   = 0.3487 (no unit)
wavelength                        = 550 nm
film index n                      = 2.00 (no unit)
glass index                       = 1.50 (no unit)
film extinction index k           = 0.04377 (no unit)
half-wave thickness               = 137.5 nm
wave optics, matched: optimum     = 99.0 nm
wave optics, air/glass: optimum   = 133.4 nm
air/glass: transmission there     = 0.8299 (no unit)
tests ok
```
